# Voronkov's Critical Growth Ratio from Vacancy and Interstitial Fluxes

A crystal growing from its melt takes in vacancies and self-interstitials at the interface, and most of them recombine as it cools. The survivors are of one kind. Let \(V\) be the growth velocity and \(G>0\) the magnitude of the axial temperature gradient in the crystal at the interface. The incorporated excess changes sign at

\[
\left(\frac VG\right)_c=\frac{E}{kT_m^2}\,
\frac{D_iC_{im}-D_vC_{vm}}{C_{vm}-C_{im}},\qquad E=\frac{E_v+E_i}{2}. \tag{1}
\]

Here \(C_{vm},C_{im}\) are the equilibrium concentrations of vacancies and interstitials at the melting temperature \(T_m\), \(D_v,D_i\) their diffusivities there, and \(E_v,E_i\) their formation energies. For the ordering

\[
C_{vm}>C_{im},\qquad D_iC_{im}>D_vC_{vm}, \tag{2}
\]

vacancies survive above the critical ratio and interstitials below it. Within the model defined next, (1) is exact for constant diffusivities. Corrections for varying diffusivities, another temperature profile and finite recombination rate are derived afterwards.

## Transport and mass action

The flat interface is at \(z=0\), and the crystal fills \(z>0\) and moves towards positive \(z\) with velocity \(V\). In the steady state, with primes denoting \(d/dz\), the fluxes and balances are

\[
J_v=VC_v-D_vC_v',\quad J_i=VC_i-D_iC_i',\quad J_v'=J_i'=-r, \tag{3}
\]

where \(r\) is the net recombination rate. Each event removes one defect of each kind, so subtraction eliminates \(r\):

\[
J=J_v-J_i=V(C_v-C_i)-D_vC_v'+D_iC_i'=\text{const}. \tag{4}
\]

Thermodiffusion, other sinks, lateral transport and the effect of thermal stress on the formation energies are left out. The interface holds both species at equilibrium: \(C_v(0)=C_{vm}\), \(C_i(0)=C_{im}\).

Rapid recombination and pair generation keep the product of concentrations at its local equilibrium value. It does not keep each concentration at equilibrium, because pair reactions cannot change \(C_v-C_i\). The equilibrium concentrations vary as \(\exp[-(E_{v,i}/k)(1/T-1/T_m)]\). For the profile \(1/T=1/T_m+Gz/T_m^2\), which has the gradient \(-G\) at the interface, the two exponents add to give

\[
C_vC_i=P(z)=C_{vm}C_{im}e^{-2\kappa z},\qquad \kappa=\frac{EG}{kT_m^2}. \tag{5}
\]

This is why only the mean formation energy appears in (1).

Far from the interface \(P\to0\). If \(J\ne0\), one species then becomes negligible. With \(\Delta=C_v-C_i\) and \(D\) the diffusivity of the majority, (4) becomes \(D\Delta'=V\Delta-J\), so \(\Delta-J/V\) is proportional to \(e^{Vz/D}\). A bounded solution has no such term, and therefore

\[
J=V\Delta_\infty. \tag{6}
\]

The sign of the conserved flux decides which defect survives.

## The state with no surviving excess

Mass action is satisfied identically by writing

\[
C_v=\sqrt P\,e^{\theta},\qquad C_i=\sqrt P\,e^{-\theta}. \tag{7}
\]

Since \((\sqrt P)'=-\kappa\sqrt P\), the derivatives are \(C_v'=C_v(\theta'-\kappa)\) and \(C_i'=-C_i(\theta'+\kappa)\). Insertion in (4) gives

\[
J=V(C_v-C_i)+\kappa(D_vC_v-D_iC_i)-\theta'(D_vC_v+D_iC_i).
\]

Division by \(\sqrt P\) and rearrangement yield

\[
\theta'\left(D_ve^\theta+D_ie^{-\theta}\right)=F(\theta)-\frac{J}{\sqrt P}, \tag{8}
\]
\[
F(\theta)=2V\sinh\theta+\kappa\left(D_ve^\theta-D_ie^{-\theta}\right). \tag{9}
\]

For constant diffusivities, \(dF/d\theta=2V\cosh\theta+\kappa(D_ve^\theta+D_ie^{-\theta})>0\). Thus \(F\) rises from \(-\infty\) to \(+\infty\) and has one zero.

Set \(J=0\). If \(\theta(0)\) lies above the zero of \(F\), then \(\theta'>0\), \(F\) grows further and \(\theta\to\infty\). In that limit (8) gives \(\theta'\to\kappa+V/D_v\), and by (7) \(C_v\) grows as \(e^{Vz/D_v}\). If \(\theta(0)\) lies below the zero, the same argument makes \(C_i\) grow as \(e^{Vz/D_i}\). The bounded solution is therefore the constant \(\theta=\theta_0\) with \(F(\theta_0)=0\). Both concentrations then fall as \(e^{-\kappa z}\), and no excess is left.

The interface values require \(\sqrt{P(0)}\,e^{\pm\theta_0}=C_{vm},C_{im}\). Multiplying \(F(\theta_0)=0\) by \(\sqrt{P(0)}\) gives

\[
V_c(C_{vm}-C_{im})=\kappa(D_iC_{im}-D_vC_{vm}). \tag{10}
\]

Substituting \(\kappa\) from (5) and dividing by \(G\) gives (1). Equation (10) can also be written as equality of the two interface fluxes,

\[
C_{vm}(V_c+\kappa D_v)=C_{im}(V_c+\kappa D_i). \tag{11}
\]

The moving crystal carries in more vacancies, because they are more numerous at the interface. Diffusion down the concentration gradient brings in more interstitials, because \(D_iC_{im}\) is larger. The first contribution scales with \(V\) and the second with \(G\), so their balance fixes a ratio.

## Which defect survives on each side

For any \(V\), (9) and (10) give

\[
\sqrt{P(0)}\,F(\theta_0)=(V-V_c)(C_{vm}-C_{im}). \tag{12}
\]

Take the ordering (2) and \(V>V_c\), so that \(F(\theta_0)>0\). Suppose that \(J\le0\). The last term of (8) is then non-negative, \(\theta\) increases from the start at least as fast as for \(J=0\), and \(C_v\) becomes unbounded. Hence \(J>0\) and vacancies survive. For \(V<V_c\), the assumption \(J\ge0\) drives \(\theta\) to \(-\infty\) and makes \(C_i\) unbounded, so \(J<0\) and interstitials survive.

The inequalities (2) matter. If \(C_{vm}<C_{im}\) while \(D_iC_{im}>D_vC_{vm}\), both contributions favour interstitials, \(F(\theta_0)<0\) at every \(V>0\), and there is no threshold. If \(C_{vm}>C_{im}\) but \(D_iC_{im}<D_vC_{vm}\), vacancies survive at every \(V\). If both inequalities are reversed, (1) is positive again, but by (12) the defect types on its two sides are exchanged.

## Response to small changes

Let \(x=\kappa z\), \(v=V/\kappa\) and \(j=J/\kappa\), and introduce

\[
\begin{aligned}
\Delta_m&=C_{vm}-C_{im}, & S&=C_{vm}+C_{im},\\
M&=D_vC_{vm}+D_iC_{im}, & W&=D_iC_{im}-D_vC_{vm}.
\end{aligned} \tag{13}
\]

Equation (10) reads \(v_c\Delta_m=W\). Put \(\theta=\theta_0+\eta\) and \(v=v_c+\delta v\) in (8), divide by \(\kappa\), multiply by \(\sqrt{P(0)}\), and keep first-order terms. The derivative of \(F/\kappa\) with respect to \(\theta\) contributes \((v_cS+M)\eta\), because \(2\sqrt{P(0)}\cosh\theta_0=S\). The velocity change contributes \(\Delta_m\delta v\), because \(2\sqrt{P(0)}\sinh\theta_0=\Delta_m\). Thus

\[
\frac{d\eta}{dx}=\lambda\eta+\frac{f(x)}{M},\qquad
\lambda=1+\frac{v_cS}{M}, \tag{14}
\]

where \(f\) collects \(\Delta_m\delta v\) and any further small source. Multiplying by \(e^{-\lambda x}\) turns the equation into \(d(\eta e^{-\lambda x})/dx=e^{-\lambda x}f/M\). The growing mode \(e^{\lambda x}\) must be absent, so \(\eta e^{-\lambda x}\to0\), and integration from \(0\) to \(\infty\) gives

\[
\eta(0)=-\frac1M\int_0^\infty e^{-\lambda x}f(x)\,dx. \tag{15}
\]

A disturbance at depth \(x\) therefore acts on the interface condition with weight \(e^{-\lambda x}\). The balance is decided within a depth of about \(1/(\lambda\kappa)\).

**Excess near the threshold.** A non-zero flux adds \(-je^x\) to \(f\), since \(\sqrt{P(0)/P}=e^x\). The interface concentrations are fixed, so \(\eta(0)=0\), and (15) gives

\[
\frac{\Delta_m\delta v}{\lambda}-\frac{j}{\lambda-1}=0
\quad\Rightarrow\quad j=\Delta_m\left(1-\frac1\lambda\right)\delta v.
\]

With \(\Delta_\infty=j/v\) from (6),

\[
\Delta_\infty\simeq\Delta_m\left(1-\frac1\lambda\right)\left(1-\frac{V_c}{V}\right). \tag{16}
\]

With this \(j\), (14) gives \(\eta=(W/\lambda M)(\delta v/v_c)(e^x-1)\), and the linearization fails at the depth where \(|\eta|\) reaches order one. By (15), what happens there acts on the interface with a weight proportional to \(|\delta v/v_c|^\lambda\). This is small compared with the linear term, because \(\lambda>1\).

**Fast growth.** Far above the threshold the excess is carried along almost unchanged while pairs disappear. With \(\Delta\) fixed, \(C_v'=C_i'\), and differentiating \(C_vC_i=P\) gives \(C_v'=P'/(C_v+C_i)\), which at the interface is \(-2\kappa C_{vm}C_{im}/S\). Equation (4), divided by \(V\), then becomes

\[
\Delta_\infty\simeq\Delta_m-\frac{2(D_i-D_v)C_{vm}C_{im}}{vS}. \tag{17}
\]

The crystal inherits the interface excess, less a diffusive term of order \(1/v\). Equation (17) must not be used to locate the threshold, where \(\Delta\) is not constant but decays as \(e^{-\kappa z}\).

## Varying diffusivities and temperature profile

Let the diffusivities fall as \(\exp[-(E^{\rm mig}_{v,i}/k)(1/T-1/T_m)]\), and define \(m_{v,i}=E^{\rm mig}_{v,i}/E\). On the profile used so far they become \(D_ve^{-m_vx}\) and \(D_ie^{-m_ix}\). For \(J=0\), (8) in the variable \(x\) still contains velocity and gradient through \(v=V/\kappa\) alone. The threshold therefore remains a fixed value of \(V/G\), though no longer the value (1).

To first order in \(m_{v,i}\), the term \(D_vC_{vm}-D_iC_{im}\) changes by \(Bx\), with \(B=m_iD_iC_{im}-m_vD_vC_{vm}\). Setting \(\eta(0)=0\) in (15) with \(f=\Delta_m\delta v+Bx\) gives \(\Delta_m\delta v/\lambda+B/\lambda^2=0\). Dividing by \(v_c\Delta_m=W\),

\[
\frac{\delta v}{v_c}=-\frac{m_iD_iC_{im}-m_vD_vC_{vm}}{\lambda W}. \tag{18}
\]

If instead \(T=T_m-Gz\), with constant diffusivities, then \(Gz/T_m=\tau x\) with \(\tau=kT_m/E\), and

\[
\frac Ek\left(\frac1T-\frac1{T_m}\right)=\frac{x}{1-\tau x}\simeq x+\tau x^2.
\]

The logarithmic slope of \(\sqrt P\) is now \(-(1+2\tau x)\) instead of \(-1\). This multiplies the diffusive term \(-W\) by \(1+2\tau x\), so the added source is \(-2\tau Wx\). The previous calculation with \(B=-2\tau W\) gives

\[
\frac{\delta v}{v_c}=\frac{2kT_m}{\lambda E}. \tag{19}
\]

Both shifts carry a factor \(1/\lambda\). Interface values suffice in (1) when the diffusivities and the logarithmic slope of \(\sqrt P\) change little over the depth \(1/(\lambda\kappa)\), provided that \(D_iC_{im}\) is not close to \(D_vC_{vm}\), which would make \(W\) small in (18).

## Finite recombination rate

Let \(r=K(C_vC_i-P)\). In the critical state \(J_v=C_v(V_c+\kappa D_v)\), and since \(C_v\propto e^{-\kappa z}\), (3) requires \(r=\kappa C_v(V_c+\kappa D_v)\). A finite \(K\) can supply this rate only if the product exceeds equilibrium. To leading order in \(1/K\),

\[
\frac{C_vC_i}{P}-1=\varepsilon e^x,\qquad
\varepsilon=\frac{\kappa(V_c+\kappa D_v)}{KC_{im}}. \tag{20}
\]

At the interface itself the product is at equilibrium, so a thin layer joins the two values. By (4) the derivative of \(D_vC_v-D_iC_i\) is \(V\Delta-J\). Inside the layer \(\Delta\) differs only by order \(\varepsilon\) from the outer solution continued to \(z=0\), and the layer is thin. The continued solution therefore has the interface value of \(D_vC_v-D_iC_i\), up to terms smaller than \(\varepsilon\).

Outside the layer write \(C_v=\sqrt P\,e^{\theta+q}\) and \(C_i=\sqrt P\,e^{-\theta+q}\), with \(q=\varepsilon e^x/2\). The logarithmic slope of the common factor is \(-1+dq/dx\), which adds the source \(W\,dq/dx=W\varepsilon e^x/2\). Continuity of \(D_vC_v-D_iC_i\) requires \(D_vC_{vm}(\eta+q)-D_iC_{im}(-\eta+q)=0\) at \(x=0\), hence \(M\eta(0)=\varepsilon W/2\). Equation (15) becomes

\[
\frac{\varepsilon W}{2}=-\frac{\Delta_m\delta v}{\lambda}-\frac{\varepsilon W}{2(\lambda-1)}.
\]

Collecting the terms in \(\varepsilon\), with \(1+1/(\lambda-1)=\lambda/(\lambda-1)\), and using \(W=v_c\Delta_m\),

\[
\frac{\delta v}{v_c}=-\frac{\varepsilon}{2}\,\frac{\lambda^2}{\lambda-1}. \tag{21}
\]

Slow recombination lowers the threshold. Since \(\varepsilon\propto\kappa V_c/K\) and \(V_c\propto G\), the shift at fixed \(K\) grows as \(G^2\), so the threshold is then no longer strictly a fixed ratio.

## Worked example

The parameters are round model values, not data for a named material: \(T_m=1700\) K, \(E_v=3.8\) eV, \(E_i=4.2\) eV, \(D_v=0.005\) and \(D_i=0.050\) mm²/s, and \(G=3\) K/mm. Concentrations are in units of \(10^{12}\) mm⁻³, with \(C_{vm}=1.0\) and \(C_{im}=0.8\). The mean energy is 4.0 eV, so \(E/(kT_m^2)=0.01606\) K⁻¹ and \(\kappa=0.0482\) mm⁻¹. From (10),

\[
v_c=\frac{0.0400-0.0050}{1.0-0.8}=0.175\ \text{mm}^2/\text{s},
\]
\[
\left(\frac VG\right)_c=0.01606\times0.175=2.81\times10^{-3}\ \text{mm}^2/(\text{s K}),
\]

or 0.169 mm²/(min K). At the chosen gradient \(V_c=8.43\times10^{-3}\) mm/s, about 0.51 mm/min. Numerical solution of the transport equation under mass action, without assuming constant \(\theta\), gives the same \(v_c\) to the printed digits.

In units of \(10^9\) mm⁻² s⁻¹, motion of the crystal carries in 8.43 of vacancies and 6.75 of interstitials, while diffusion adds 0.24 and 1.93. Both totals are 8.67, as (11) requires.

The threshold depends strongly on the small difference \(C_{vm}-C_{im}\). Differentiating \(v_c=W/\Delta_m\) at fixed \(C_{im}\) gives

\[
\frac{d\ln v_c}{d\ln C_{vm}}=-\frac{D_vC_{vm}}{W}-\frac{C_{vm}}{\Delta_m}
=-\frac{0.005}{0.035}-\frac{1.0}{0.2}\simeq-5.1 .
\]

To first order, a 1% increase in \(C_{vm}\) lowers the critical ratio by about 5%. For these parameters this exceeds the corrections from migration energies and profile shape found below.

The relaxation number is \(\lambda=1+0.175\times1.8/0.045=8\), and the controlling depth \(1/(\lambda\kappa)\) is 2.6 mm. The temperature falls there by about 8 K, which is small compared with 1700 K.

The prefactor in (16) is \(0.2\times7/8=0.175\), and the slope of the computed excess at the threshold agrees with it. At \(V/V_c=0.80\) and 1.25, (16) gives \(-0.044\) and \(+0.035\), against computed values of \(-0.042\) and \(+0.036\). At 0.50 and 2.00 it gives \(-0.175\) and \(+0.088\), against \(-0.154\) and \(+0.093\), so its accuracy declines away from the threshold, as expected of a linearization.

Exchanging the interface concentrations, so that \(C_{vm}=0.8\) and \(C_{im}=1.0\), removes the threshold. The computed excess is \(-0.497\) at \(v=0.1\) mm²/s and \(-0.239\) at \(v=1\) mm²/s. For the faster growth (17) gives

\[
-0.2-\frac{2\times0.045\times0.8}{1\times1.8}=-0.240 .
\]

For migration energies of 0.4 eV (vacancy) and 0.8 eV (interstitial), \(m_v=0.1\) and \(m_i=0.2\). Equation (18) gives

\[
\frac{\delta v}{v_c}=-\frac{0.2\times0.040-0.1\times0.005}{8\times0.035}=-2.7\%,
\]

against a computed \(-2.6\%\). For the linear profile \(kT_m/E=1/(0.01606\times1700)=0.0366\), so (19) gives \(+0.92\%\), as computed. With both changes present the computed shift is \(-1.7\%\). These percentages are relative to (1).

Finite recombination is measured by \(R=KS/(\kappa V_c)\). From (20), \(\varepsilon=S(1+D_v/v_c)/(C_{im}R)=2.31/R\), and (21) becomes \(\delta v/v_c=-(64/14)\times2.31/R=-10.6/R\). Solving the two separate balances, with no mass action imposed, gives the following shifts.

| \(R\) | Computed | From (21) |
|---:|---:|---:|
| 300 | −2.99% | −3.5% |
| 3000 | −0.339% | −0.35% |
| 30000 | −0.035% | −0.035% |

The threshold approaches (1) as recombination becomes faster, and the leading-order estimate improves with it. Doubling \(G\) at the largest \(K\) changes the computed ratio from \(2.8098\times10^{-3}\) to \(2.8069\times10^{-3}\) mm²/(s K). Relative to (1), the deficit grows from 0.035% to 0.14%, the factor of four expected from the \(G^2\) dependence. The values are collected in the numerical output.

The sign of \(\Delta_\infty\) tells which defect is left after recombination. Whether the survivors later gather into voids or dislocation loops depends on their supersaturation and on the cooling at lower temperatures, which this model does not describe.

## Numbers as computed

```
Melting temperature Tm = 1700 K
Formation energies Ev, Ei, mean E = 3.8, 4.2, 4.0 eV
Cvm, Cim = 1.0, 0.8 (10^12 mm^-3)
Dv, Di = 0.005, 0.050 mm^2/s
Gradient G = 3.0 K/mm
E/(k Tm^2) = 0.016062 1/K
kappa = 0.04818 1/mm; 1/kappa = 20.75 mm
Dv*Cvm, Di*Cim = 0.0050, 0.0400 (10^12 /(mm s))
Scaled critical velocity V/kappa, formula = 0.175000 mm^2/s
Scaled critical velocity, transport eq. = 0.175000 mm^2/s
Critical V/G = 2.81078e-03 mm^2/(s K)
Critical V/G converted = 0.1686 mm^2/(min K)
Critical V = 8.43235e-03 mm/s = 0.5059 mm/min
Interface fluxes at critical V (10^12 /(mm^2 s)):
  vacancy: carried 8.43235e-03, diffusive 2.40924e-04
  interst: carried 6.74588e-03, diffusive 1.92739e-03
  totals: v 8.67327e-03, i 8.67327e-03
Relaxation number lambda = 8.000
Relaxation length 1/(lambda kappa) = 2.59 mm
Incorporated excess Cv-Ci (10^12 mm^-3):
  V/Vc = 0.50: -0.15437
  V/Vc = 0.80: -0.04239
  V/Vc = 1.25: +0.03591
  V/Vc = 2.00: +0.09336
Slope at threshold, numeric = 0.17501 (10^12 mm^-3)
Slope at threshold, formula = 0.17500 (10^12 mm^-3)
Reversed case Cvm=0.8, Cim=1.0, excess (10^12 mm^-3):
  V/kappa = 0.1 mm^2/s: -0.49709
  V/kappa = 1.0 mm^2/s: -0.23881
Migration energies v, i = 0.4, 0.8 eV
Shift of V/G by migration, numeric = -2.631 %
Shift of V/G by migration, first order = -2.679 %
Shift by linear T(z), numeric = 0.918 %
Shift by linear T(z), first order = 0.916 %
Shift by both together, numeric = -1.749 %
Finite recombination, R = K(Cvm+Cim)/(kappa Vc), shift of V/G:
  R = 300: -2.9923 %
  R = 3000: -0.3393 %
  R = 30000: -0.0349 %
V/G at G = 3 K/mm, largest K = 2.80980e-03 mm^2/(s K)
V/G at G = 6 K/mm, same K = 2.80691e-03 mm^2/(s K)
```
